# Gate length where tunnelling equals over-barrier current through a cosh barrier: a program that tests the result

```python
# Result under test: for a ballistic channel with the barrier
#   U(x) = Ut*(C - cosh((x-L/2)/lam))/(C-1),  C = cosh(L/(2 lam)),
# transfer matrices give the gate length L* at which the thermal current
# carried below the barrier top Ut equals the current carried above it.
# For a parabolic top, equality occurs at hbar*omega = pi*kT, hence
#   L* ~ 4 lam asinh( hbar sqrt(Ut/(2m)) / (pi lam kT) ).
# E: longitudinal energy from the source band edge (eV); lengths in nm;
# m: effective mass; lam: electrostatic length; mu: source Fermi level.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

MASS, LAM, TOP, MU, DEG, TEMP = 0.5, 1.5, 0.40, 0.05, 4, 300.0
VD, GAP, MOBILITY, HOT, HEAVY = 0.5, 1.8, 50.0, 358.15, 0.6
KB = sc.k / sc.e
KT = KB * TEMP
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m_e), eV nm^2


def cosh_barrier(x, length, top, lam=LAM):
    c = np.cosh(length / (2 * lam))
    return top * (c - np.cosh((x - length / 2) / lam)) / (c - 1)


def biased_barrier(x, length, top, lam=LAM):
    """Same electrostatics with the drain edge at -VD; gate reset to keep top."""
    r = length / lam

    def maximum(u0):
        p = (u0 + VD - u0 * np.exp(-r)) / 2
        q = (u0 * np.exp(r) - u0 - VD) / 2
        return u0 - 2 * np.sqrt(p * q) / np.sinh(r)
    u0 = brentq(lambda u: maximum(u) - top, VD / (np.cosh(r) - 1), 500.0)
    return u0 - (u0 * np.sinh((length - x) / lam)
                 + (u0 + VD) * np.sinh(x / lam)) / np.sinh(r)


def stack_shape(x, length, lam=LAM):
    """Midplane potential of a uniform stack of height pi*lam, gates at 1."""
    total = np.ones_like(x)
    for n in range(40):
        total -= (-1)**n * 4 / np.pi * (
            np.arctan(np.exp(-(x + n * length) / lam))
            + np.arctan(np.exp(-((n + 1) * length - x) / lam)))
    return total


def stack_barrier(x, length, top):
    middle = stack_shape(np.array([length / 2]), length)[0]
    return top * stack_shape(x, length) / middle


def transmission(energy, potential, step, mass=MASS, drain=0.0, gap=np.inf):
    c = H2M / mass

    def k_squared(e):
        return e * (1 + e / gap) / c
    kl, kr = np.sqrt(k_squared(energy)), np.sqrt(k_squared(energy + drain))
    k2 = k_squared(energy[None, :] - potential[:, None])
    k = np.sqrt(k2 + 0j)
    cosine, sine = np.cos(k * step).real, (np.sin(k * step) / k).real
    m11, m22 = np.ones_like(energy), np.ones_like(energy)
    m12, m21 = np.zeros_like(energy), np.zeros_like(energy)
    for cs, sn, q in zip(cosine, sine, k2):
        m11, m21 = cs * m11 + sn * m21, cs * m21 - q * sn * m11
        m12, m22 = cs * m12 + sn * m22, cs * m22 - q * sn * m12
    return 4 * kl * kr / ((kr * m11 + kl * m22)**2
                          + (m21 - kl * kr * m12)**2)


def current_parts(length, profile=cosh_barrier, top=TOP, kt=KT, slices=300,
                  nodes=80, weight=None, **options):
    """Integrals of T*occupation (eV) below and above the barrier top."""
    step = length / slices
    potential = profile((np.arange(slices) + 0.5) * step, length, top)
    z, w = np.polynomial.legendre.leggauss(nodes)
    energy = np.concatenate([top * (z + 1) / 2, top + 15 * kt * (z + 1)])
    jac = np.concatenate([top * w / 2, 15 * kt * w])
    occupation = np.exp(-energy / kt) if weight is None else weight(energy)
    f = jac * occupation * transmission(energy, potential, step, **options)
    return f[:nodes].sum(), f[nodes:].sum()


def ratio(length, **options):
    below, above = current_parts(length, **options)
    return below / above


def crossing(lo=2.5, hi=20.0, target=lambda length: 1.0, **options):
    return brentq(lambda s: np.log(ratio(s, **options) / target(s)),
                  lo, hi, xtol=1e-10)


def estimate(top=TOP, lam=LAM, mass=MASS, kt=KT):
    return 4 * lam * np.arcsinh(np.sqrt(H2M / mass * top) / (np.pi * lam * kt))


def transmission_ode(energy, length):
    """Direct integration of the Schroedinger equation from drain to source."""
    c, n = H2M / MASS, len(energy)
    k = np.sqrt(energy / c)

    def rhs(x, y):
        return np.concatenate(
            [y[n:], (cosh_barrier(x, length, TOP) - energy) / c * y[:n]])
    start = np.concatenate([np.ones(n), 1j * k]).astype(complex)
    y = solve_ivp(rhs, (length, 0.0), start, method="DOP853",
                  rtol=1e-9, atol=1e-10).y[:, -1]
    return 1 / np.abs((y[:n] + y[n:] / (1j * k)) / 2)**2


# Main result and slice convergence
l_coarse, l_mid, l_star = [crossing(slices=n) for n in (75, 150, 300)]
order_ratio = (l_coarse - l_mid) / (l_mid - l_star)
assert 3.5 < order_ratio < 4.5
assert abs(ratio(l_star, nodes=160) - 1) < 1e-5
l_est = estimate()

# The barrier solves lam^2 U'' = U - U0 with zero ends (finite differences)
c_star = np.cosh(l_star / (2 * LAM))
u_gate = TOP * c_star / (c_star - 1)
n = 400
h = l_star / n
matrix = (np.diag(np.full(n - 1, 1 + 2 * LAM**2 / h**2))
          - np.diag(np.full(n - 2, LAM**2 / h**2), 1)
          - np.diag(np.full(n - 2, LAM**2 / h**2), -1))
u_fd = np.linalg.solve(matrix, np.full(n - 1, u_gate))
assert np.max(np.abs(u_fd - cosh_barrier(np.arange(1, n) * h, l_star, TOP))) < 1e-4

# Transfer matrices against direct integration
e_test = np.array([0.05, 0.2, 0.3, TOP, 0.45, 0.6])
x_mid = (np.arange(300) + 0.5) * l_star / 300
t_tm = transmission(e_test, cosh_barrier(x_mid, l_star, TOP), l_star / 300)
t_ode = transmission_ode(e_test, l_star)
t_error = np.max(np.abs(t_tm / t_ode - 1))
assert t_error < 2e-3

# Conductance formula against a momentum-space sum with the integrated T
below, above = current_parts(l_star)
n_y = np.sqrt(MASS * KT / (4 * np.pi * H2M))      # transverse factor, 1/nm
scale = (DEG * sc.e**2 / sc.h * 1e12 * n_y / KT * np.exp(MU / KT))
g_below, g_above = scale * below, scale * above   # nS/um
z, w = np.polynomial.legendre.leggauss(240)
mass_si, kt_si = MASS * sc.m_e, sc.k * TEMP
k_max = np.sqrt(2 * mass_si * (TOP + 20 * KT) * sc.e) / sc.hbar
kx, wx = k_max * (z + 1) / 2, k_max * w / 2
ex = (sc.hbar * kx)**2 / (2 * mass_si)
ky = np.linspace(-8, 8, 801) * np.sqrt(2 * mass_si * kt_si) / sc.hbar
sum_y = np.exp(-(sc.hbar * ky)**2 / (2 * mass_si * kt_si)).sum() * (ky[1] - ky[0])
g_direct = DEG * sc.e**2 / kt_si * sum_y / (2 * np.pi)**2 * np.sum(
    wx * sc.hbar * kx / mass_si * transmission_ode(ex / sc.e, l_star)
    * np.exp((MU * sc.e - ex) / kt_si)) * 1e3
assert abs(g_direct / (g_below + g_above) - 1) < 2e-3

# One crossing at fixed top, and the short-length limit of the ratio
scan = np.arange(1.0, 16.01, 0.5)
signs = np.sign([ratio(s) - 1 for s in scan])
assert np.count_nonzero(np.diff(signs)) == 1 and signs[0] > 0
assert abs(ratio(1e-3) / np.expm1(TOP / KT) - 1) < 0.01

# Fixed gate level: a further crossing at very short length


def fixed_gate_log_ratio(length):
    top = u_gate * (1 - 1 / np.cosh(length / (2 * LAM)))
    return np.log(ratio(length, top=top))


l_spurious = brentq(fixed_gate_log_ratio, 0.3, 3.0)
top_spurious = u_gate * (1 - 1 / np.cosh(l_spurious / (2 * LAM)))
assert l_spurious < l_star

# Parabolic-top transmission law on a deep truncated parabola
hw, depth = 0.05, 2.0
stiffness = hw**2 / (2 * H2M / MASS)
half = np.sqrt(2 * depth / stiffness)
xp = (np.arange(3000) + 0.5) * 2 * half / 3000 - half
eps = np.array([-0.04, -0.02, -0.01, 0.0, 0.01, 0.02])
t_par = transmission(depth + eps, depth - stiffness * xp**2 / 2, 2 * half / 3000)
assert np.max(np.abs(t_par / expit(2 * np.pi * eps / hw) - 1)) < 0.02

# Equality for the parabolic law: find s = hbar*omega/(2 pi kT)


def parabolic_difference(s):
    lower = quad(lambda u: np.exp(u) * expit(-u / s), 0, 300,
                 points=[1, 5, 20], limit=400)[0]
    upper = quad(lambda u: np.exp(-u) * expit(u / s), 0, 300,
                 points=[1, 5, 20], limit=400)[0]
    return lower - upper


s_equal = brentq(parabolic_difference, 0.3, 0.8, xtol=1e-12)
assert abs(s_equal - 0.5) < 1e-7

# Closed estimate in its own limit: deep barrier, long electrostatic length
wide = crossing(lo=8.0, hi=40.0, top=2.0, nodes=120, slices=800,
                profile=lambda x, s, t: cosh_barrier(x, s, t, 12.0))
wide_est = estimate(top=2.0, lam=12.0)
assert abs(wide / wide_est - 1) < 0.01

# Shape effect at the estimated length: WKB action of cosh against parabola
c_est = np.cosh(l_est / (2 * LAM))
z, w = np.polynomial.legendre.leggauss(80)
drop = TOP * (z + 1) / 2                         # energy below the top
turn = LAM * np.arccosh(1 + drop * (c_est - 1) / TOP)
theta, wt = np.pi * z / 2, np.pi * w / 2
xs = turn[:, None] * np.sin(theta)
under = cosh_barrier(xs + l_est / 2, l_est, TOP) - (TOP - drop)[:, None]
exponent = 2 * np.sum(wt * np.sqrt(np.maximum(under, 0) * MASS / H2M)
                      * turn[:, None] * np.cos(theta), axis=1)
hw_est = np.sqrt(2 * H2M / MASS * TOP / (LAM**2 * (c_est - 1)))
assert abs(hw_est / (np.pi * KT) - 1) < 1e-9
deep = drop > 0.01
assert np.all(exponent[deep] < 2 * np.pi * drop[deep] / hw_est)
shape_below = np.sum(TOP * w / 2 * np.exp(drop / KT) * expit(-exponent))
shape_ratio = shape_below / (KT * np.pi / 4)
assert shape_ratio > 1
hw_star = np.sqrt(2 * H2M / MASS * TOP / (LAM**2 * (c_star - 1)))

# Neglected effects, one at a time
xb = np.linspace(0, l_star, 20001)
assert abs(biased_barrier(xb, l_star, TOP).max() - TOP) < 1e-5
l_bias = crossing(profile=biased_barrier, drain=VD)


def fermi_weight(energy):
    t = np.linspace(-8, 8, 401)
    f = expit((MU - energy[:, None]) / KT - t**2)
    return np.sum(f * (1 - f), axis=1) * (t[1] - t[0]) / np.sqrt(np.pi)


l_fermi = crossing(weight=fermi_weight)
l_gap = crossing(gap=GAP)
l_hot = crossing(kt=KB * HOT)
l_heavy = crossing(mass=HEAVY)

# Full electrostatics: series checked by a two-dimensional Laplace solution
nx, ny = 80, 60
hx, hy = l_star / nx, np.pi * LAM / ny


def second_difference(m, step):
    return diags([np.ones(m - 1), -2 * np.ones(m), np.ones(m - 1)],
                 [-1, 0, 1]) / step**2


laplace = (kron(second_difference(nx - 1, hx), identity(ny - 1))
           + kron(identity(nx - 1), second_difference(ny - 1, hy))).tocsc()
source = np.zeros((nx - 1, ny - 1))
source[:, 0] -= 1 / hy**2
source[:, -1] -= 1 / hy**2
grid = spsolve(laplace, source.ravel()).reshape(nx - 1, ny - 1)
series = stack_shape(np.arange(1, nx) * hx, l_star)
assert np.max(np.abs(grid[:, ny // 2 - 1] - series)) < 3e-3
l_stack = crossing(profile=stack_barrier)

# Scattering of over-barrier carriers only: mean free path from mobility
v_thermal = np.sqrt(2 * kt_si / (np.pi * mass_si))
free_path = 2 * MOBILITY * 1e-4 * KT / v_thermal * 1e9


def survival(length):
    x = (np.arange(2000) + 0.5) * length / 2000
    bottleneck = np.mean(np.exp((cosh_barrier(x, length, TOP) - TOP) / KT)) * length
    return free_path / (free_path + bottleneck)


l_scatter = crossing(hi=30.0, target=survival)
edge_field = TOP * np.sinh(l_star / (2 * LAM)) / (LAM * (c_star - 1)) * 10
density = (DEG * MASS * KT / (4 * np.pi * H2M) * np.log1p(np.exp(MU / KT)) * 1e14)

print(f"effective mass = {MASS} m_e; degeneracy = {DEG}")
print(f"electrostatic length = {LAM} nm; stack height = {np.pi*LAM:.2f} nm")
print(f"barrier top = {TOP:.2f} eV; source Fermi level = {MU:.2f} eV")
print(f"temperature = {TEMP:.0f} K; kT = {KT:.5f} eV")
print(f"hbar^2/m = {2*H2M/MASS:.4f} eV nm^2")
print(f"source sheet density = {density:.2e} cm^-2")
print(f"parabolic equality: hbar*omega/(2 pi kT) = {s_equal:.6f}")
print(f"pi*kT = {np.pi*KT:.4f} eV")
print(f"closed estimate of crossing = {l_est:.3f} nm")
print(f"crossing, 75 slices = {l_coarse:.5f} nm")
print(f"crossing, 150 slices = {l_mid:.5f} nm")
print(f"crossing, 300 slices = {l_star:.5f} nm")
print(f"ratio of successive changes = {order_ratio:.3f}")
print(f"cosh(L/2lam) at crossing = {c_star:.3f}")
print(f"long-channel level U0 at crossing = {u_gate:.4f} eV")
print(f"hbar*omega at crossing = {hw_star:.4f} eV")
print(f"conductance below top = {g_below:.3f} nS/um")
print(f"conductance above top = {g_above:.3f} nS/um")
print(f"momentum-space total = {g_direct:.3f} nS/um")
for e, t in zip(e_test, t_tm):
    print(f"T at E = {e:.2f} eV: {t:.3e}")
print(f"largest relative T error against ODE = {t_error:.1e}")
for s in (3.0, 5.0, 7.0, 9.0, 12.0, 16.0):
    print(f"below/above ratio at L = {s:.0f} nm: {ratio(s):.4f}")
print(f"ratio at closed estimate, full = {ratio(l_est):.4f}")
print(f"ratio at closed estimate, WKB shape only = {shape_ratio:.4f}")
print(f"wide-barrier test (2 eV, 12 nm): full = {wide:.3f} nm")
print(f"wide-barrier test: closed estimate = {wide_est:.3f} nm")
print(f"fixed gate: short crossing = {l_spurious:.3f} nm")
print(f"fixed gate: barrier top there = {top_spurious:.4f} eV")
print(f"crossing with {VD} V drain bias = {l_bias:.2f} nm")
print(f"crossing with Fermi statistics = {l_fermi:.2f} nm")
print(f"crossing with two-band decay, gap {GAP} eV = {l_gap:.2f} nm")
print(f"crossing with full stack electrostatics = {l_stack:.2f} nm")
print(f"crossing at {HOT:.0f} K = {l_hot:.2f} nm")
print(f"crossing with mass {HEAVY} m_e = {l_heavy:.2f} nm")
print(f"mobility = {MOBILITY:.0f} cm2/Vs; free path = {free_path:.2f} nm")
print(f"over-barrier survival at crossing = {survival(l_star):.3f}")
print(f"crossing with over-barrier scattering = {l_scatter:.2f} nm")
print(f"peak channel field at crossing, no drain bias = {edge_field:.2f} MV/cm")
print(f"band-to-band margin, gap-top-qVD = {GAP-TOP-VD:.2f} eV")
print("all assertions hold")
```

Running it gives:

```
effective mass = 0.5 m_e; degeneracy = 4
electrostatic length = 1.5 nm; stack height = 4.71 nm
barrier top = 0.40 eV; source Fermi level = 0.05 eV
temperature = 300 K; kT = 0.02585 eV
hbar^2/m = 0.1524 eV nm^2
source sheet density = 2.23e+13 cm^-2
parabolic equality: hbar*omega/(2 pi kT) = 0.500000
pi*kT = 0.0812 eV
closed estimate of crossing = 6.942 nm
crossing, 75 slices = 7.21899 nm
crossing, 150 slices = 7.22084 nm
crossing, 300 slices = 7.22131 nm
ratio of successive changes = 4.001
cosh(L/2lam) at crossing = 5.596
long-channel level U0 at crossing = 0.4870 eV
hbar*omega at crossing = 0.0768 eV
conductance below top = 25.951 nS/um
conductance above top = 25.951 nS/um
momentum-space total = 51.902 nS/um
T at E = 0.05 eV: 7.897e-11
T at E = 0.20 eV: 4.176e-07
T at E = 0.30 eV: 3.342e-04
T at E = 0.40 eV: 5.101e-01
T at E = 0.45 eV: 9.636e-01
T at E = 0.60 eV: 9.999e-01
largest relative T error against ODE = 3.4e-04
below/above ratio at L = 3 nm: 1045.6117
below/above ratio at L = 5 nm: 4.7982
below/above ratio at L = 7 nm: 1.0902
below/above ratio at L = 9 nm: 0.4863
below/above ratio at L = 12 nm: 0.1714
below/above ratio at L = 16 nm: 0.0742
ratio at closed estimate, full = 1.1152
ratio at closed estimate, WKB shape only = 1.0846
wide-barrier test (2 eV, 12 nm): full = 18.746 nm
wide-barrier test: closed estimate = 18.747 nm
fixed gate: short crossing = 0.855 nm
fixed gate: barrier top there = 0.0192 eV
crossing with 0.5 V drain bias = 8.22 nm
crossing with Fermi statistics = 7.22 nm
crossing with two-band decay, gap 1.8 eV = 7.31 nm
crossing with full stack electrostatics = 7.85 nm
crossing at 358 K = 6.13 nm
crossing with mass 0.6 m_e = 6.79 nm
mobility = 50 cm2/Vs; free path = 3.40 nm
over-barrier survival at crossing = 0.631
crossing with over-barrier scattering = 8.61 nm
peak channel field at crossing, no drain bias = 3.19 MV/cm
band-to-band margin, gap-top-qVD = 0.90 eV
all assertions hold
```
